Pumped defect centre: which constant sets the brightness, which sets the decay?

A point defect in a thin semiconductor layer is driven by light around a cycle of three states:

G → P (pumping, k₁)
P → E (internal relaxation, k₂)
E → G (emission, k₃)

G is the ground state, P the pumped state and E the emitting state. Each return from E to G releases one photon. This page asks how the steady emission rate and the speed of settling respond when one constant is changed.

1. Premises and model values

Every step is first order and irreversible. Stimulated emission, absorption from P or E, other exits and transfer between centres are left out of the model. The photon flux Φ is uniform across the layer and constant in time, so k₁ = σΦ is a constant, with σ the absorption cross section.

The centre is a model system. Its assumed parameters are σ = 10⁻¹⁷ cm², k₂ = 10⁷ s⁻¹, k₃ = 10⁵ s⁻¹ and a density of centres N = 10¹⁵ cm⁻³. The starting flux is Φ = 10²⁰ cm⁻² s⁻¹, which gives k₁ = 1000 s⁻¹. The order at the start is therefore k₁ < k₃ < k₂.

Two quantities are followed:

r = photons emitted per volume and time in the steady state
μ = decay rate of the slowest deviation from the steady state

The settling time is 1/μ. After a change of a constant, μ is evaluated with the new constants.

2. The result for a cycle of n steps

Steady rate. Let cᵢ be the density of centres waiting for step i. In the steady state every step runs at the same rate, r = kᵢcᵢ, so cᵢ = r/kᵢ. The densities add up to N, hence

r = N / (1/k₁ + 1/k₂ + … + 1/kₙ).

The sum is larger than each of its terms, so r < kᵢN for every i. If one constant is far below all the others, its term dominates the sum and r ≈ N times that constant. This is static limitation.

Settling. A deviation proportional to exp(λt) obeys

(λ + kᵢ)cᵢ = kᵢ₋₁cᵢ₋₁,

where step 0 means step n. If one cᵢ were zero, cᵢ₋₁ would be zero too, and so on around the cycle. In a true deviation all cᵢ are therefore nonzero. Multiplying the n equations and cancelling the cᵢ gives

(λ + k₁)(λ + k₂)…(λ + kₙ) = k₁k₂…kₙ.

One root is λ = 0, the steady state. Let the smallest constant go to zero while the others stay fixed. The right side vanishes, and the remaining n − 1 roots go to −kᵢ of the other steps. The slowest of them belongs to the second smallest constant. This is dynamic limitation.

If all constants equal k, then (λ + k)ⁿ = kⁿ and

λ = k(exp(2πij/n) − 1), j = 0, 1, …, n − 1,

where i is the imaginary unit and j = 0 is the steady state.

3. Two rules for predicting a response

Rule for r. The fraction of centres waiting for step i is sᵢ = cᵢ/N = (1/kᵢ)/(sum of all 1/k). Multiplying kᵢ by a factor f removes the part sᵢ(1 − 1/f) of the sum. Therefore

r(new)/r(old) = 1 / [1 − sᵢ(1 − 1/f)].

A constant has leverage on r to the extent that centres wait for its step.

Rule for μ. For three steps, dividing out λ = 0 and writing λ = −μ leaves

μ² − Sμ + Q = 0, with S = k₁ + k₂ + k₃ and Q = k₁k₂ + k₂k₃ + k₃k₁.

For S² > 4Q the slower root is

μ = [S − √(S² − 4Q)]/2.

To see its dependence on the constants, put μ = k₁ + k₃ + δ into the quadratic. This gives

δ(k₂ − k₁ − k₃ − δ) = k₁k₃.

When k₂ grows at fixed k₁ and k₃, δ of the slower root approaches k₁k₃/k₂, so to first order in 1/k₂

μ ≈ k₁ + k₃ + k₁k₃/k₂.

The predictions for μ in (a) to (e) rest on this short form, and the calculations of μ use the roots of the quadratic.

4. The starting state

The fractions of centres waiting are 99.0 percent in G, 0.00990 percent in P and 0.990 percent in E. The steady rate is r = 9.90 × 10¹⁷ cm⁻³ s⁻¹, and μ = 1.01 × 10⁵ s⁻¹. Pumping limits the brightness, while emission limits the settling.

5. The question

Predict the sign and size of the change in r and in μ when

(a) the photon flux is doubled;
(b) the emission constant k₃ is doubled;
(c) the relaxation constant k₂ is doubled;
(d) the photon flux is multiplied by 1000;
(e) k₃ is doubled after change (d) has been made;
(f) a second centre, with k₂ = k₃, is pumped harder until all three constants are equal.

Changes (a) to (d) each begin from the starting state.

6. Answers

(a) Flux doubled

Reasoning: nearly all centres wait in G, so halving that wait nearly doubles r. In μ the constant k₁ is a small addition to k₃. Doubling it raises μ by about k₁/k₃, or 1.00 percent.

Calculation: r is multiplied by 1.98. The decay rate μ rises by 1.00 percent.

(b) Emission constant doubled

Reasoning: few centres wait in E. The fraction there is about k₁/k₃, and half of that wait disappears, so r rises by about k₁/(2k₃), or 0.500 percent. The sum k₁ + k₃ consists mainly of k₃, so μ nearly doubles.

Calculation: r rises by 0.497 percent, and μ is multiplied by 1.99.

Changes (a) and (b) have opposite signatures. The first acts mainly on the brightness, the second mainly on the settling.

(c) Relaxation constant doubled

Reasoning: the wait in P is the shortest of the three, so both effects are small. Their signs differ. A shorter wait raises r. In μ, however, k₂ enters through the term k₁k₃/k₂, which is halved, so the settling becomes slower. The predicted fractional fall is k₁k₃/[2k₂(k₁ + k₃)], or 0.00495 percent.

Calculation: r rises by 0.00495 percent, and μ falls by 0.00503 percent. Speeding up one step of a cycle can thus slow the approach to the steady state.

(d) Flux multiplied by 1000

Reasoning: the new pump constant is 1.00 × 10⁶ s⁻¹, which lies between k₃ and k₂. Pumping and emission have exchanged places in the order. The rate cannot follow the flux all the way, because r stays below k₃N. It began near k₁N, so the gain is roughly k₃/k₁(old) = 100. The decay rate moves from near k₃ to near the new k₁, a gain of roughly k₁(new)/k₃ = 10.0.

Calculation: r is multiplied by 91.0, and μ by 11.0. The rate gain falls short of the rough value because centres still spend some time in G and P. The gain in μ exceeds its rough value because k₃ still adds to k₁.

(e) Emission constant doubled in the bright state

Reasoning: after change (d), 90.1 percent of the centres wait in E. The same doubling that hardly moved r in (b) now acts on the statically limiting step. The rule for r gives a factor of 1.82. In μ, the constant k₃ is now the smaller addition to k₁, so the rise is about k₃/k₁, or 10.0 percent.

Calculation: relative to the state after (d), r is multiplied by 1.82, and μ rises by 10.0 percent. The leverage of a constant belongs to the whole set of constants, not to the step alone.

(f) Equal constants

The second model centre has assumed constants k₂ = k₃ = κ = 10⁶ s⁻¹. Its flux is first set so that k₁ = 10⁴ s⁻¹, and is then multiplied by 100, which makes k₁ = κ.

Reasoning: at first pumping limits r, which is near k₁N. At the end three equal waits give r = κN/3. The gain is therefore about one third of the factor in flux, or 33.3. For the settling, the weakly pumped cycle has both nonzero roots near −κ. With equal constants they are

λ = κ(exp(±2πi/3) − 1) = −3κ/2 ± i(√3/2)κ.

The decay rate, now the negative real part of λ, should rise by about one half.

Calculation: with k₂ = k₃ = κ the quadratic gives, for k₁ < 4κ,

λ = −(κ + k₁/2) ± i√(κk₁ − k₁²/4).

The rate r is multiplied by 34.0, and the decay rate by 1.49. The complex roots mean that the deviation oscillates while it decays. At equal constants one full oscillation takes 2π/(√3κ/2), and in that time the amplitude is multiplied by exp(−2π√3) = 1.88 × 10⁻⁵.

7. Summary

Each entry is the value after the change divided by the value before it.

Change | factor in r | factor in μ
(a) flux doubled | 1.98 | 1.01
(b) k₃ doubled | 1.00 | 1.99
(c) k₂ doubled | 1.00005 | 0.99995
(d) flux × 1000 | 91.0 | 11.0
(e) k₃ doubled after (d) | 1.82 | 1.10
(f) flux × 100, second centre | 34.0 | 1.49

To predict a response in this model, first put the constants in order. If the smallest is well separated from the rest, changing it moves the brightness, and changing the second smallest moves the settling. Then check whether the change itself alters the order. If it does, as in (d), the two roles must be assigned again before the next prediction.